# The surface field at the critical angle of an absorbing solid

## Premises and notation

A monochromatic plane X-ray wave of wavelength $\lambda$ and wave number $k=2\pi/\lambda=\omega/c$ arrives from vacuum at a grazing angle $\alpha$, measured from the surface. The solid fills the half space $z>0$. It is uniform, isotropic and nonmagnetic, its surface is flat and abrupt, and its refractive index is

$$n=1-\delta+i\beta,\qquad 0<\delta\ll1,\quad 0\le\beta\ll1 .$$

Fields vary in time as $e^{-i\omega t}$, so positive $\beta$ describes absorption. The electric field is perpendicular to the plane of incidence and therefore parallel to the surface. Angles in formulas are in radians, and $\alpha\ll1$.

"Intensity" means $|E|^2$ divided by the value $|E_0|^2$ of the incident wave. The surface intensity $I$ is its value at $z=0$. We define

$$\alpha_c=\sqrt{2\delta},\qquad x=\frac{\alpha}{\alpha_c},\qquad s=\sqrt{\frac{\beta}{2\delta}},$$

and call $\alpha_c$ the critical angle whether or not the solid absorbs.

## Problem 1: The wave inside the solid

Find the normal component of the wave vector inside the solid, and the depth $\Lambda$ over which the intensity falls by a factor $e$.

**Predict first.** The index is close to 1. At which angles can so small a difference change the normal wave number substantially?

**Solution.** Let $y$ run along the surface in the plane of incidence. The boundary conditions hold at every $y$, so the incident, reflected and transmitted waves share the factor $e^{iky\cos\alpha}$. With the field written as $E(z)\,e^{iky\cos\alpha-i\omega t}$, the Helmholtz equation in the solid becomes

$$\frac{d^2E}{dz^2}+\kappa^2E=0,\qquad \kappa^2=k^2\left(n^2-\cos^2\alpha\right).$$

In vacuum the normal wave number is $k\sin\alpha\approx k\alpha_c x$. For the solid, write $n^2-\cos^2\alpha=\sin^2\alpha+n^2-1$ and keep the first order in $\alpha^2$, $\delta$ and $\beta$:

$$\kappa^2=k^2\left(\alpha^2-2\delta+2i\beta\right). \tag{1}$$

The departure of the index from 1 thus competes with $\alpha^2$. It changes the normal wave number substantially once $\alpha^2$ is as small as $2|\delta-i\beta|$.

Dividing equation (1) by $k^2\alpha_c^2$ and using $\beta/\delta=2s^2$ gives

$$\kappa=k\alpha_c w,\qquad w=\sqrt{x^2-1+2is^2}=p+iq . \tag{2}$$

We take the root with $p\ge0$ and $q\ge0$, for which $e^{i\kappa z}$ neither grows with depth nor carries energy toward the surface. The real and imaginary parts of $w^2$ give

$$p^2-q^2=x^2-1,\qquad pq=s^2 . \tag{3}$$

It follows that $p^2+q^2=m$, where $m=\sqrt{(x^2-1)^2+4s^4}$, and hence

$$p=\sqrt{\frac{m+x^2-1}{2}},\qquad q=\sqrt{\frac{m-x^2+1}{2}} . \tag{4}$$

The intensity in the solid is $I\,e^{-2k\alpha_c qz}=I\,e^{-z/\Lambda}$, with

$$\Lambda=\frac{\Lambda_0}{q},\qquad \Lambda_0=\frac{1}{2k\alpha_c}. \tag{5}$$

## Problem 2: The field at the surface

Find the reflection amplitude $r$, the transmission amplitude $t$ and the surface intensity.

**Predict first.** The field at the surface is the sum of the incident and reflected fields. If the reflected amplitude cannot exceed the incident one, what ceiling does that place on $I$?

**Solution.** The fields on the two sides are

$$E=E_0\left(e^{ik\alpha_c xz}+r\,e^{-ik\alpha_c xz}\right)\quad(z<0),$$

$$E=E_0\,t\,e^{ik\alpha_c wz}\quad(z>0).$$

The tangential electric field is continuous at $z=0$. So is the tangential magnetic field, which in nonmagnetic media is proportional to $dE/dz$. The two conditions read

$$1+r=t,\qquad x(1-r)=wt .$$

Substituting $r=t-1$ in the second gives $2x=(x+w)t$, so

$$t=\frac{2x}{x+w},\qquad r=\frac{x-w}{x+w}. \tag{6}$$

The field at $z=0$ is $E_0t$. The surface intensity is therefore

$$I=|t|^2=\frac{4x^2}{(x+p)^2+q^2}. \tag{7}$$

Because $p\ge0$, the denominator is at least $x^2$, and the ceiling is $I\le4$. Reaching it requires $p=q=0$. By equation (3), that requires both $x=1$ and $s=0$: the critical angle and no absorption.

## Problem 3: The factor of four

Set $\beta=0$ in equations (2) and (7), and find $I$ below, at and above the critical angle.

**Predict first.** Suppose that all the power is reflected throughout a range of angles. Must the surface intensity be constant in that range?

**Solution.** For $x<1$ the root is imaginary, with $p=0$ and $q=\sqrt{1-x^2}$. The denominator of equation (7) equals 1, so

$$I=4x^2,\qquad r=\frac{x-i\sqrt{1-x^2}}{x+i\sqrt{1-x^2}}=e^{-2i\arccos x}.$$

The reflectivity $|r|^2$ is 1 throughout this range, yet $I$ changes because the phase of $r$ changes. As $x\to0$, $r\to-1$ and the standing wave in the vacuum has a node at the surface. At $x=1$, $r=+1$ and the intensity in the vacuum is $4\cos^2(k\alpha_c z)$. An antinode then lies on the surface, where the amplitude is doubled and the intensity quadrupled.

For $x>1$ the root is real, with $q=0$ and $p=\sqrt{x^2-1}$, so

$$I=\frac{4}{\left(1+\sqrt{1-1/x^2}\right)^2}.$$

This falls from 4 toward 1 as $x$ grows.

The two sides of the peak differ. At $x=1-\epsilon$, with $0<\epsilon\ll1$, the leading behavior is $I\approx4(1-2\epsilon)$. At $x=1+\epsilon$ it is $I\approx4(1-2\sqrt{2\epsilon})$. The difference comes from equation (7), in which a small imaginary part $q$ enters at second order and a small real part $p$ enters at first order.

## Problem 4: The critical angle with absorption

Restore $\beta>0$ and find the surface intensity $I_c$ at $\alpha=\alpha_c$. State the conditions of the result, and find how weak the absorption must be to retain a chosen part of the factor four.

**Predict first.** At $x=1$ the quantity $w^2$ is purely imaginary. Is its square root real, imaginary or both? Will the shortfall from four be proportional to $\beta/\delta$ or to its square root?

**Solution.** At $x=1$, equation (2) gives $w^2=2is^2$. Since $(1+i)^2=2i$,

$$w=s(1+i),\qquad p=q=s .$$

The root has equal real and imaginary parts. Equation (6) becomes

$$t=\frac{2}{1+s+is},$$

and the squared modulus of its denominator is $(1+s)^2+s^2$. The surface intensity at the critical angle is therefore

$$\boxed{I_c=|t|^2=\frac{4}{1+2s+2s^2},\qquad s=\sqrt{\frac{\beta}{2\delta}}} \tag{8}$$

It decreases steadily with $s$, and the factor of four is its limit as $s\to0$. The two optical constants enter through their ratio, and the wavelength has no separate role.

To expand the result, use $(1+2s+2s^2)(1-2s+2s^2)=1+4s^4$:

$$I_c=\frac{4(1-2s+2s^2)}{1+4s^4}=4\left(1-2s+2s^2\right)+O(s^4).$$

The leading fractional shortfall is $2s=\sqrt{2\beta/\delta}$. It goes as the square root of the absorption because $w$ has acquired a real part of that order. For three chosen ratios, equation (8) gives:

| $\beta/\delta$ | $s$ | $I_c$ | Shortfall $1-I_c/4$ |
|---|---|---|---|
| 0.001 | 0.0224 | 3.83 | 4.37 % |
| 0.01 | 0.0707 | 3.47 | 13.2 % |
| 0.1 | 0.224 | 2.59 | 35.4 % |

Solving the quadratic in equation (8) for its positive root yields

$$s=\frac12\left(\sqrt{\frac{8}{I_c}-1}-1\right),\qquad \frac{\beta}{\delta}=2s^2 .$$

To retain a fraction 0.9 of the factor four, $\beta/\delta$ must not exceed 0.00557. The surface intensity falls to 2 at $\beta/\delta=2-\sqrt3$.

**Pause and predict.** The real first-order terms in equation (1) cancel at $\alpha_c$. What condition keeps the discarded terms small beside the one that remains?

Use $\sin^2\alpha_c=2\delta-\tfrac43\delta^2+\dots$ and $n^2-1=2(-\delta+i\beta)+(-\delta+i\beta)^2$. Through second order their sum is

$$n^2-\cos^2\alpha_c=2i\beta-\tfrac13\delta^2-\beta^2-2i\delta\beta .$$

The last three terms are small beside $2i\beta$ when $\delta\ll1$ and $\delta^2\ll\beta\ll1$. These conditions, with a plane wave polarized parallel to the flat surface of a uniform half space, are the premises of equation (8). The derivation does not require $s$ to be small.

## Problem 5: Energy balance and depth

Find the reflectivity $R_c$, the absorbed fraction $A_c$ and the depth $\Lambda_c$ at the critical angle. Check the energy balance by integrating the absorption over depth.

**Predict first.** The intensity just inside the solid can exceed the incident intensity. How can the absorbed power still be less than the incident power?

**Solution.** At a general angle, equation (6) gives

$$R=|r|^2=\frac{(x-p)^2+q^2}{(x+p)^2+q^2},\qquad 1-R=\frac{4xp}{(x+p)^2+q^2}=\frac{p}{x}\,I .$$

The fraction of the power that crosses the surface is thus $I$ multiplied by $p/x$, the ratio of the real normal wave numbers. This factor lets $I$ exceed 1 while $1-R$ stays at or below 1.

For the check, the time-averaged power dissipated per unit volume is $\tfrac12\omega\varepsilon_0\,\mathrm{Im}(n^2)\,|E|^2$, with $\mathrm{Im}(n^2)=2\beta$ to first order. The incident power per unit surface area is $\tfrac12\varepsilon_0c\,|E_0|^2\alpha$. The absorbed fraction is then

$$A=\frac{2k\beta}{\alpha}\int_0^\infty I\,e^{-z/\Lambda}\,dz=\frac{2k\beta}{\alpha}\,I\Lambda .$$

Insert $\beta=s^2\alpha_c^2$, $\alpha=x\alpha_c$ and equation (5), and then use $pq=s^2$:

$$A=\frac{s^2}{xq}\,I=\frac{p}{x}\,I=1-R .$$

The reflected and absorbed powers add up to the incident power. At the critical angle, where $x=1$ and $p=q=s$,

$$R_c=\frac{1-2s+2s^2}{1+2s+2s^2},\qquad A_c=sI_c,\qquad \Lambda_c=\frac{\Lambda_0}{s}=\frac{\lambda}{4\pi\sqrt\beta}. \tag{9}$$

**Pause and predict.** At fixed $\delta$ and $\lambda$, can a change of $\beta$ raise the surface intensity and also confine the wave more closely to the surface?

It cannot at the critical angle. Equation (9) gives $s=\Lambda_0/\Lambda_c$, so a smaller depth means a larger $s$ and, by equation (8), a smaller $I_c$. As $I_c$ approaches four, $\Lambda_c$ grows without bound.

The absorbed fraction has the derivative

$$\frac{dA_c}{ds}=\frac{4(1-2s^2)}{(1+2s+2s^2)^2}.$$

For $\beta<\delta$, which means $2s^2<1$, stronger absorption therefore increases the absorbed power while it lowers the surface intensity.

## Problem 6: The position of the peak

Find the slope of $I$ at the critical angle for $s>0$. Then find the angle at which $I$ is largest, and its value there.

**Predict first.** Without absorption the peak lies at $x=1$ and falls more steeply on its high-angle side. In which direction will weak absorption move it?

**Solution.** Equation (2) gives $dw/dx=x/w$. Differentiating the logarithm of $t$ in equation (6),

$$\frac{d\ln t}{dx}=\frac1x-\frac{1+x/w}{x+w}=\frac1x-\frac1w .$$

Since $\ln I=2\,\mathrm{Re}\ln t$,

$$\frac{d\ln I}{dx}=2\left(\frac1x-\frac{p}{p^2+q^2}\right),\qquad \left.\frac{d\ln I}{dx}\right|_{x=1}=2-\frac1s . \tag{10}$$

For $s<\tfrac12$ the intensity is already falling at the critical angle.

A stationary point requires $p^2+q^2=px$. Put $u=p/x$ at that point, so that $q^2=x^2u(1-u)$ and $0<u<1$. The first of equations (3) becomes $x^2(2u^2-u)=x^2-1$, which fixes the position $x_m$. The square of the second becomes $s^4=x^4u^3(1-u)$, which fixes $u$. The denominator of equation (7) reduces to $x^2+3px=x^2(1+3u)$. Together these give

$$s^4=\frac{u^3}{(1-u)(1+2u)^2},\qquad x_m=\frac{1}{\sqrt{(1-u)(1+2u)}},\qquad I_m=\frac{4}{1+3u}. \tag{11}$$

The first expression runs from 0 to infinity as $u$ runs from 0 to 1. Its logarithmic derivative, $3/[u(1-u)(1+2u)]$, is positive, so each $s>0$ has a single stationary point. That point is the maximum, because $I_m>1$ while $I$ tends to 0 as $x\to0$ and to 1 as $x\to\infty$.

For $0<s<\tfrac12$ the negative slope at $x=1$ therefore places the peak below the critical angle, and $I_m>I_c$. For small $s$, equation (11) gives $u\approx s^{4/3}$, so the leading fractional shortfall at the peak is $3s^{4/3}$, compared with $2s$ at the critical angle. The depth at the peak follows from equation (5):

$$\Lambda_m=\frac{\Lambda_0}{x_m\sqrt{u(1-u)}} . \tag{12}$$

## Problem 7: A model of GaAs(001) just above the As K edge

Represent a GaAs(001) substrate in a growth chamber by a uniform half space, in which the crystal orientation plays no part. Take an assumed photon energy of 12 keV and assumed optical constants $\delta$ = 6 × 10⁻⁶ and $\beta$ = 7 × 10⁻⁷ just above the edge. Model the edge as a step in $\beta$, with an assumed value of 4 × 10⁻⁷ just below it and with $\delta$ and $\lambda$ held fixed across the step. All the results that follow belong to this model.

Find the critical angle and, on both sides of the edge, the surface intensity, the reflectivity and the depth.

**Predict first.** Above the edge $\beta/\delta$ is 0.117. Is $I_c$ nearer to 4 or to 2?

**Solution.** The wavelength is $hc$ divided by the photon energy, or 0.103 nm. The critical angle is $\sqrt{2\delta}$ = 0.00346 rad, or 0.198°. Equation (5) gives the depth scale $\Lambda_0$ = 2.37 nm.

Above the edge, $s$ = 0.242. The terms in the denominator of equation (8) are $2s$ = 0.483 and $2s^2$ = 0.117, so

**$I_c$ = 2.50.**

This is nearer to 2 than to 4, and it is 62.5 % of the zero-absorption limit.

The condition $\delta^2\ll\beta$ is met, since $\delta^2/\beta$ = 5.1 × 10⁻⁵. As a check, the unexpanded amplitude

$$t=\frac{2\sin\alpha}{\sin\alpha+\sqrt{n^2-\cos^2\alpha}}$$

gives at $\alpha_c$ a value of $|t|^2$ that differs from equation (8) by a fraction 2 × 10⁻⁶.

Equations (8) and (9) give the two sides of the edge:

| Quantity at $\alpha_c$ | Below the edge | Above the edge |
|---|---|---|
| $s$ | 0.183 | 0.242 |
| Surface intensity $I_c$ | 2.79 | 2.50 |
| Reflectivity $R_c$ | 0.490 | 0.396 |
| Absorbed fraction $A_c$ | 0.510 | 0.604 |
| Depth $\Lambda_c$ (nm) | 13.0 | 9.83 |

On crossing the edge upward, the model absorbs more power in a thinner layer and has a weaker field at its surface.

## Problem 8: Monitoring adatoms on the model substrate

Adatoms at $z=0$ are monitored during growth by their fluorescence. Assume that they are too dilute to alter the field, and that their own absorption cross section is the same on both sides of the substrate's edge. The incident amplitude is fixed, and the detector views a fixed area inside the illuminated region. The signal is then proportional to the coverage multiplied by $I$.

(a) What error results from using the factor four to convert the signal at $\alpha_c$, above the edge, into a coverage?

(b) How does the signal change when the photon energy crosses the edge upward?

(c) Above the edge, compare operation at $\alpha_c$ with operation at the peak, allowing for a drift of the angle by ±0.005°.

**Predict first.** Which of these effects could be mistaken for a change of coverage?

**Solution.** (a) The signal contains the factor $I_c$, and the conversion divides it by 4. The inferred coverage is $I_c/4$ times the true one, which is too low by 37.5 %.

(b) At constant coverage the signal is multiplied by the ratio of the two values of $I_c$ in Problem 7, which is 0.895. It drops by 10.5 %, although the adatoms and their cross section are unchanged.

(c) At the critical angle, equation (10) gives $d\ln I/dx$ = −2.14. Solving equation (11) gives $u$ = 0.172 and $x_m$ = 0.948. The peak lies at 0.188° and has the height $I_m$ = 2.64.

The drift changes $x$ by ±0.0252. Equations (4) and (7) give the resulting changes in the signal:

| Operating angle | Angle lowered | Angle raised |
|---|---|---|
| Critical angle | 4.13 % | −6.10 % |
| Peak | −0.889 % | −1.15 % |

Both the edge and the drift change the signal at constant coverage, so either could be mistaken for a gain or loss of adatoms. At the peak the first-order response to drift vanishes, and the tabulated change is smaller in magnitude for either direction.

**Pause and predict.** Does moving to the peak also improve the ratio of the adatom signal to the fluorescence of the substrate?

Assume that the substrate's fluorescence escapes without reabsorption. It is then proportional to $\int_0^\infty I\,e^{-z/\Lambda}dz=I\Lambda$. The factor $I$ cancels from the ratio of adatom signal to substrate signal, which varies as $1/\Lambda$. Equation (12) gives $\Lambda_m$ = 6.63 nm, compared with $\Lambda_c$ = 9.83 nm, so the ratio improves by a factor of 1.48.

For this model of GaAs(001) just above the As K edge, absorption limits the surface intensity to 2.50 times the incident intensity at the critical angle, and to 2.64 times at the best grazing angle.